\section*{Surface field between two coplanar half-plane electrodes at 1000 V}

\section*{Problem}

Two infinitely thin, perfectly conducting half-planes lie in the plane $y=0$. One occupies $x<-a$ and is held at $-V/2$; the other occupies $x>a$ and is held at $+V/2$. Nothing varies along the third direction. The gap and the media above and below it carry no free charge, and the potential stays bounded at infinity. Take $V=1000$ V and a gap $2a=10\ \mu$m.

\begin{enumerate}
\item[(a)] Find the field along the gap surface and its value at the midpoint. Compare it with the mean field $V/2a$.
\item[(b)] Show whether the answer depends on the dielectrics above and below the plane.
\item[(c)] Take the lower medium to be semi-insulating 4H-SiC, with a rough critical field of 3 MV/cm. How wide is the zone at each edge where this field is exceeded, and what does it imply for avalanche?
\item[(d)] Find how the midpoint field changes with finite electrode width, with conducting planes at a distance, and with metal thickness.
\item[(e)] Find the effect of fixed interface charge in the gap.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The field along the gap}

Let both media first be the same. Reflection $y\to-y$ leaves the electrodes unchanged, so the potential $\phi$ is even in $y$. Without charge in the gap its normal derivative is continuous there, and an even function with a continuous derivative has zero slope at $y=0$. The upper half-plane therefore poses a problem of its own:
\begin{equation}
\nabla^2\phi=0,\qquad
\phi=\pm\frac V2\ \ (\pm x>a),\qquad
\partial_y\phi=0\ \ (|x|<a).
\label{bvp}
\end{equation}

Write $z=x+iy=a\sin w$ with $w=u+iv$. Separating real and imaginary parts gives
\begin{equation}
x=a\sin u\cosh v,\qquad y=a\cos u\sinh v .
\end{equation}
The half-strip $|u|<\pi/2$, $v>0$ becomes the upper half-plane. Its sides $u=\pm\pi/2$ become the electrodes, since there $y=0$ and $x=\pm a\cosh v$. Its bottom $v=0$ becomes the gap, $x=a\sin u$. A conformal map preserves Laplace's equation and the condition of zero normal derivative, so we need a harmonic function equal to $\pm V/2$ on the sides and with zero $v$-derivative on the bottom:
\begin{equation}
\phi=\frac V\pi u=\frac V\pi\,\mathrm{Re}\arcsin\frac za .
\label{potential}
\end{equation}

No other bounded solution with finite field energy near the edges exists. The difference of two solutions vanishes on both sides of the strip and can be expanded in $\sin[n(u+\pi/2)]$, $n=1,2,\ldots$ Laplace's equation makes each coefficient obey $c_n''=n^2c_n$, and the bottom condition $c_n'(0)=0$ leaves $c_n\propto\cosh nv$. This grows without limit, so every coefficient is zero.

On the gap $u=\arcsin(x/a)$, and $E_x=-\partial_x\phi$ gives
\begin{equation}
E_x(x,0)=-\frac{V}{\pi\sqrt{a^2-x^2}},\qquad |x|<a .
\label{field}
\end{equation}
The minus sign says that the field points from the positive electrode on the right to the negative one on the left. The magnitude integrates to the applied voltage, as it must:
\begin{equation}
\int_{-a}^{a}\frac{V\,dx}{\pi\sqrt{a^2-x^2}}
=\frac V\pi\Big[\arcsin\frac xa\Big]_{-a}^{a}=V .
\end{equation}
At the midpoint,
\begin{equation}
E_{\rm mid}=\frac{V}{\pi a}
=\frac{1000\ \mathrm V}{\pi\,(5\times10^{-4}\ \mathrm{cm})}
=6.37\times10^5\ \mathrm{V/cm}\approx0.64\ \mathrm{MV/cm},
\label{mid}
\end{equation}
or about 64 V/$\mu$m. The mean field is $V/2a=1$ MV/cm, so the midpoint carries the fraction $2/\pi\approx0.64$ of it. The square root in (\ref{field}) is largest at $x=0$; the midpoint field is thus the minimum along the gap. The field rises to 0.69 MV/cm at $x=2\ \mu$m, 1.06 MV/cm at $4\ \mu$m and 3.2 MV/cm at $4.9\ \mu$m.

Equation (\ref{field}) can be tested without the map, by dividing the electrodes into charged panels, summing their Coulomb potentials and solving for the charges that produce $\pm V/2$. With electrodes reaching from $a$ to $200a$, the field in units of $V/a$ is 0.3182 at the midpoint and 0.3976 at $x=0.6a$. The formula gives 0.3183 and 0.3979.

\subsection*{(b) The role of the dielectrics}

Let the permittivities be $\varepsilon_1$ above and $\varepsilon_2$ below. Use (\ref{potential}) above the plane and its mirror image below. The potential is continuous across the gap. The normal displacement is zero on both sides, so it is continuous too, whatever $\varepsilon_1$ and $\varepsilon_2$ are. The field is unchanged; the permittivities affect only the charge on the electrodes.

4H-SiC is uniaxial. If its axis is normal to the surface, the potential below obeys
\begin{equation}
\varepsilon_x\,\partial_x^2\phi+\varepsilon_y\,\partial_y^2\phi=0 .
\end{equation}
With $y'=y\sqrt{\varepsilon_x/\varepsilon_y}$ we have $\varepsilon_y\partial_y^2=\varepsilon_x\partial_{y'}^2$, and Laplace's equation returns. The conditions on $y=0$ keep their form, so (\ref{field}) still holds. This argument needs an uncharged interface, thin electrodes lying in it and a single uniform medium filling each side. A dielectric film with air above it meets the last condition only approximately, when the film is much thicker or much thinner than the gap; in between, at a thickness of 1 to $2\ \mu$m, a nitride film on SiC raises the midpoint field by nearly 10\%. A thin film hardly moves the midpoint, but within about one film thickness of an edge it lowers the singular field by nearly 20\%.

\subsection*{(c) The edges}

Let $s=a-x$ be the distance from the right edge. Then $a^2-x^2=2as-s^2$, and for $s\ll a$
\begin{equation}
|E_x|\simeq\frac{V}{\pi\sqrt{2as}} .
\label{edge}
\end{equation}
The divergence belongs to the infinitely sharp edge. It is integrable, so a finite voltage falls across it.

The field equals $E_c$ where $\sqrt{a^2-x_c^2}=V/(\pi E_c)$. For $E_c=3$ MV/cm the right side is $1.06\ \mu$m, and the zone has width
\begin{equation}
s_c=a-\sqrt{a^2-\Big(\frac{V}{\pi E_c}\Big)^2}
=5-\sqrt{25-1.06^2}\ \mu\mathrm m\approx0.11\ \mu\mathrm m .
\end{equation}
The voltage across it follows by integrating (\ref{field}) from $x_c$ to $a$:
\begin{equation}
\Delta V=\frac V\pi\Big(\frac\pi2-\arcsin\frac{x_c}{a}\Big)
=\frac V\pi\arccos\frac{x_c}{a}\approx68\ \mathrm V .
\end{equation}
The field therefore does about 68 eV of work on a carrier crossing this zone, far more than the band gap of a few eV, though collisions with the lattice take up part of it. The midpoint field is only 0.21 of $E_c$, but that says nothing about the safety of the edges.

To size the avalanche, take a hole ionization coefficient $\alpha=A\exp(-B/|E_x|)$ with rough values $A=3\times10^6$ cm$^{-1}$ and $B=1.7\times10^7$ V/cm. Near one edge, (\ref{edge}) gives $B/|E_x|=c\sqrt s$ with $c=\pi B\sqrt{2a}/V$. Since the integrand decays quickly, its upper limit may be moved to infinity. With $r=\sqrt s$ and $ds=2r\,dr$,
\begin{equation}
\int_0^\infty Ae^{-c\sqrt s}\,ds
=2A\int_0^\infty re^{-cr}\,dr
=\frac{2A}{c^2}=\frac{AV^2}{\pi^2aB^2}.
\end{equation}
Both edges together give
\begin{equation}
I\simeq\frac{2AV^2}{\pi^2aB^2}
=\frac{2(3\times10^6)(10^3)^2}
{\pi^2(5\times10^{-4})(1.7\times10^7)^2}\approx4.2 .
\end{equation}
Integration over the whole gap with the full field (\ref{field}) also gives 4.2.

Two simple cases give this number a meaning. If holes alone ionize, their current obeys $dJ_p/d\ell=\alpha J_p$ along their path $\ell$ and grows by the finite factor $e^I$, here about 70. If electrons ionize equally well, $dJ_p/d\ell=\alpha(J_p+J_n)=\alpha J$, where the total current $J$ is constant. When holes enter with current $J_0$ and leave carrying all of $J$, integration gives $J-J_0=IJ$, hence $J/J_0=1/(1-I)$, which diverges as $I\to1$. Real coefficients are unequal, so $I=4.2$ is not a breakdown prediction. The number is also proportional to $A/B^2$, and published fits for 4H-SiC differ enough to raise it tenfold or more. On ordinary wafers the gap field lies nearly perpendicular to the crystal axis, where ionization is reported to be stronger, the two coefficients closer together and the critical field lower than along the axis. Half of $I$ comes from the last 10 nm at the edges, where (\ref{edge}) exceeds 10 MV/cm and changes so rapidly that a local coefficient is doubtful. On that scale real metal is not thin. With $0.2\ \mu$m of metal with vertical faces deposited on the SiC, the same coefficients give $I$ of about 2 under nitride and about 3.7 under air: lower, but still above 1. The estimate therefore belongs to the ideal sheet. It warns that a low midpoint field is no proof that the contacts hold 1000 V.

\subsection*{(d) Three changes of geometry}

Use the complete elliptic integrals with parameter $m$,
\begin{equation}
K(m)=\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{1-m\sin^2\theta}},\qquad
\mathcal E(m)=\int_0^{\pi/2}\!\sqrt{1-m\sin^2\theta}\,d\theta .
\end{equation}

\paragraph{Finite width.} Let the thin electrodes end at $|x|=b$ and carry opposite charges. In the upper half-plane write $\phi=\mathrm{Re}\,f$ with
\begin{equation}
f'(z)=\frac{C}{\sqrt{(a^2-z^2)(b^2-z^2)}} .
\end{equation}
Because $f'=\partial_x\phi-i\partial_y\phi$, a real $f'$ means no normal field and an imaginary one means no tangential field. On the real axis $f'$ is real for $|x|<a$, imaginary on the electrodes and real again beyond them, as required. Its decay as $1/z^2$ expresses zero total charge. The voltage fixes $C$; with $x=a\sin\theta$,
\begin{equation}
V=\int_{-a}^{a}f'\,dx
=\frac{2C}{b}\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{1-(a/b)^2\sin^2\theta}}
=\frac{2C}{b}K(a^2/b^2).
\end{equation}
Hence
\begin{equation}
E_{\rm mid}=f'(0)=\frac{C}{ab}=\frac{V}{2aK(a^2/b^2)} .
\end{equation}
For $b\to\infty$, $K\to\pi/2$ and (\ref{mid}) returns. For contacts $100\ \mu$m wide, $b=105\ \mu$m. Since $K(m)\simeq(\pi/2)(1+m/4)$ for small $m$, the relative change is about $-(5/105)^2/4=-0.06\%$. At $b=3a$, where the correction is larger, the panel method and the formula both give $0.3091\,V/a$.

\paragraph{Conducting planes.} Put planes at $y=\pm h$, at the mid potential $\phi=0$. For $0<y<h$ take
\begin{equation}
\phi=\frac V\pi\,\mathrm{Re}\arcsin S,\qquad
S(z)=\frac{\sinh(\pi z/2h)}{\sinh(\pi a/2h)} .
\end{equation}
The imaginary part of $S$ is positive inside this strip, where $\arcsin S$ is analytic. On the gap $S$ is real with $|S|<1$, which gives zero normal field. On the electrodes $S$ is real with $|S|>1$, which gives $\pm V/2$. On $y=h$ it is imaginary, which gives $\phi=0$. Differentiation at $z=0$ yields
\begin{equation}
E_{\rm mid}=\frac V\pi S'(0)=\frac{V}{\pi a}\frac{t}{\sinh t},
\qquad t=\frac{\pi a}{2h}.
\label{planes}
\end{equation}
Moving both planes to another common potential adds a potential even in $x$, which has no $x$-field at the midpoint.

For $h=350\ \mu$m, $t/\sinh t\simeq1-t^2/6$ gives a change of $-0.008\%$. For $h=5\ \mu$m, $t=\pi/2$; the factor is 0.683 and the midpoint field falls to 0.43 MV/cm. The field along the gap must still integrate to $V$, so a lower field at the middle means a higher one nearer the edges. The half-plane formula therefore needs $h\gg a$.

A finite-difference test combined this geometry with part (b). The upper relative permittivity was 7; the lower values were 3 along $x$ and 12 along $y$. The upper plane lay at $2a$ and the lower at $4a$, which the rescaling turns into $4a\sqrt{3/12}=2a$. The result was $0.2876\,V/a$, against $0.2878\,V/a$ from (\ref{planes}) with $h=2a$.

\paragraph{Metal thickness.} Let each electrode be a bar extending a distance $d$ above and below $y=0$. By symmetry it is enough to treat the region above the gap, bounded by the gap floor, the vertical metal faces and the metal tops. Map the upper half of a $\zeta$-plane onto it by
\begin{equation}
\frac{dz}{d\zeta}=C\sqrt{\frac{1-\zeta^2}{\beta^2-\zeta^2}},\qquad 0<\beta<1,
\end{equation}
where $C$ is a new constant. For $0<\zeta<\beta$ the derivative is positive and $z$ runs along the gap. Passing above $\zeta=\beta$ multiplies it by $i$, so $z$ turns up the metal face. Passing above $\zeta=1$ multiplies it by $-i$, so $z$ turns right along the top. The left half follows by symmetry.

The potential is $\phi=(V/\pi)\,\mathrm{Re}\arcsin(\zeta/\beta)$, and the chain rule gives
\begin{equation}
E_{\rm mid}=\frac{V}{\pi\beta}\Big/\frac{C}{\beta}=\frac{V}{\pi C}.
\end{equation}
Set $m=1-\beta^2$. The half-gap, with $\zeta=\beta\sin\theta$, is
\begin{equation}
a=C\int_0^\beta\!\sqrt{\frac{1-\zeta^2}{\beta^2-\zeta^2}}\,d\zeta
=C\,\mathcal E(1-m).
\end{equation}
For the height put $\zeta^2=1-m\sin^2\theta$. Then $1-\zeta^2=m\sin^2\theta$, $\zeta^2-\beta^2=m\cos^2\theta$ and $|d\zeta|=m\sin\theta\cos\theta\,d\theta/\zeta$, so
\begin{align}
d&=C\int_\beta^1\!\sqrt{\frac{1-\zeta^2}{\zeta^2-\beta^2}}\,d\zeta
=C\int_0^{\pi/2}\!\frac{m\sin^2\theta\,d\theta}{\sqrt{1-m\sin^2\theta}}\nonumber\\
&=C[K(m)-\mathcal E(m)].
\end{align}
The last step uses $m\sin^2\theta=1-(1-m\sin^2\theta)$. Eliminating $C$,
\begin{equation}
E_{\rm mid}=\frac{V}{\pi a}\mathcal E(1-m),\qquad
\frac da=\frac{K(m)-\mathcal E(m)}{\mathcal E(1-m)} .
\end{equation}
Thin metal has $m\to0$ and $\mathcal E(1)=1$. Very thick metal has $m\to1$ and $\mathcal E(0)=\pi/2$, which gives the parallel-plate field $V/2a$.

For $d=0.2\ \mu$m, $d/a=0.04$ and the midpoint field rises by 6.3\% to 0.68 MV/cm. The panel method, with bars ending at $60a$, gives the same factor, 1.063; at $d/a=0.5$ both routes give 1.415.

Deposited metal lies only above the semiconductor. If the upper permittivity greatly exceeds the lower, continuity of normal displacement makes the upper normal field vanish on the gap, and the thick-metal result applies with $d$ the full metal thickness. In the opposite limit the lower normal field vanishes and the thin-electrode result applies. Rough relative permittivities of 7 for silicon nitride and 10 for SiC lie in neither limit, so with nitride filling the space above, the midpoint field lies between 0.64 and 0.68 MV/cm, at about 0.66 MV/cm, a rise of 3\%. With air above, the rise is below 1\%.

\subsection*{(e) Fixed interface charge}

By superposition, solve for the charge with both electrodes grounded and add the result to (\ref{field}). For a uniform sheet density $\sigma$ in the gap take, for $y>0$,
\begin{equation}
\phi_\sigma=G\big[\mathrm{Im}\sqrt{z^2-a^2}-y\big]
\end{equation}
and its mirror image below. The root is real on the electrodes, so $\phi_\sigma=0$ there, and the bracket vanishes at infinity. On the gap $\phi_\sigma=G\sqrt{a^2-x^2}$. The root has no normal derivative there, leaving $E_y=\pm G$ just above and below. Gauss's law gives $(\varepsilon_1+\varepsilon_2)G=\sigma$, where the permittivities are absolute. The total field is
\begin{equation}
E_x=\frac{-V/\pi+Gx}{\sqrt{a^2-x^2}} .
\end{equation}
The midpoint does not change. Positive charge weakens the singular field at the positive electrode and strengthens it at the negative one, each by the fraction $G/E_{\rm mid}$. For $10^{12}$ elementary charges per cm$^2$ this is 17\%. At $6.0\times10^{12}$ cm$^{-2}$ one edge singularity is cancelled and the other doubled.

A charge distribution that is even in $x$ gives an even potential and leaves the midpoint field alone, but one that is odd in $x$ can change it. For $\sigma=\sigma_1x/a$ take
\begin{equation}
\phi_\sigma=H\big[\mathrm{Im}\big(z\sqrt{z^2-a^2}\big)-2xy\big].
\end{equation}
It vanishes on the electrodes and at infinity, and equals $Hx\sqrt{a^2-x^2}$ on the gap. The normal fields are now $\pm2Hx$, so $H=\sigma_1/[2a(\varepsilon_1+\varepsilon_2)]$. Differentiation at $x=0$ gives
\begin{equation}
\Delta E_x(0)=-Ha=-\frac{\sigma_1}{2(\varepsilon_1+\varepsilon_2)} .
\end{equation}
For $\sigma_1$ equal to $10^{12}$ positive elementary charges per cm$^2$, this has the sign of the applied field and raises its magnitude by 8.4\%. Reversing the charge lowers it by the same amount.

\subsection*{The model and a real SiC structure}

The example resembles lateral contacts on a semi-insulating 4H-SiC wafer under silicon nitride. The material values are rough typical ones; the voltage, gap, metal thickness and interface charge are chosen. For these numbers, contact width and planes a wafer thickness away hardly matter at the midpoint, while metal thickness under nitride moves it by about 3\%, and uneven interface charge or a nitride film of finite thickness under air can move it by nearly 10\%. A real back contact lies on one side only, so the symmetric planes give a scale, not its precise effect. Perfectly sharp edges are an idealization too: the shape of the metal changes the ionization estimate. Rounding removes the divergence at free metal corners, but where the metal meets the flat semiconductor at a finite angle a weaker divergence remains. Trapped bulk charge, leakage current, heating and electrical discharge in any air above a thin film are also left out, and a doped, depleted drift region would need its space charge in the equation from the start. The value 0.64 MV/cm is thus a sound first estimate of the midpoint field under the stated conditions, but not a voltage rating. The numerical output below lists the values at finer resolution.

\section*{Calculated quantities}
\begin{verbatim}
voltage between electrodes: 1000 V
gap: 10.0 um; half-gap a: 5.0 um
mean field V/(2a): 1.000 MV/cm
midpoint field V/(pi a): 0.6366 MV/cm
midpoint field, converted: 63.66 V/um
midpoint / mean field: 0.6366
field at x = 2.0 um: 0.695 MV/cm
field at x = 4.0 um: 1.061 MV/cm
field at x = 4.9 um: 3.199 MV/cm
rough SiC critical field: 3.0 MV/cm
midpoint / critical field: 0.212
edge zone above critical field: 113.9 nm per edge
voltage across one edge zone: 68.1 V
rough ionization A: 3.0e+06 1/cm; B: 1.7e+07 V/cm
hole ionization integral, whole gap: 4.23
edge-law estimate of that integral: 4.21
contact width: 100 um
midpoint change, finite width: -0.057 %
metal thickness: 0.20 um
midpoint change, thick-metal limit: 6.34 %
midpoint field, thick-metal limit: 0.6770 MV/cm
distance to far planes: 350 um
midpoint change, far planes: -0.0084 %
distance to near planes: 5.0 um
midpoint factor, near planes: 0.683
midpoint field, near planes: 0.435 MV/cm
rough relative permittivity: SiC 10.0, nitride 7.0
trial interface charge: 1.0e+12 elementary charges/cm^2
uniform charge, edge strength change: +/-16.7 %
linear charge, midpoint change: 8.4 %
uniform charge cancelling one edge: 5.98e+12 1/cm^2
solver checks below: a = 1, V = 1, dimensionless
half-plane midpoint: numeric 0.31816, formula 0.31831
half-plane x = 0.6a: numeric 0.39759, formula 0.39789
electrodes ending at 3a: numeric 0.30914, formula 0.30914
thickness/a 0.04: factor numeric 1.0634, formula 1.0634
thickness/a 0.50: factor numeric 1.4151, formula 1.4151
layered anisotropic case: numeric 0.2876, formula 0.2878
\end{verbatim}
